# Why Stokes drag fails for nanopowder in low-pressure gas: a numerical check

```python
"""
Result under test: a sphere much smaller than the gas mean free path has
    friction = (4 pi/3) a^2 n m c (1 + pi s/8),
so Stokes friction 6 pi mu a is too large by (9/4) Kn / (1 + pi s/8).
a: sphere radius; n, m, c: number density, mass and mean speed of molecules;
s: fraction of molecules re-emitted diffusely (the rest reflect specularly);
mu: viscosity; Kn = path/a with path = 2 mu/(n m c).
Fluid slip alone can raise the mobility only by a factor 3/2.
Kinetic tests use units with m = kT = n = 1, and a = 1 or cross-section = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(12345)
pi = np.pi
mean_speed_unit = np.sqrt(8 / pi)


def close(value, expected, relative):
    assert abs(value / expected - 1) < relative, (value, expected)


def random_directions(count):
    vectors = rng.normal(size=(count, 3))
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


# Hard-sphere collisions: decay rates of shear stress and of heat flux.
# Sampling and formulas share the one-term (lowest-order) approximation.
def stress(v):
    return np.stack([v[:, 0]*v[:, 1], v[:, 1]*v[:, 2], v[:, 2]*v[:, 0]], axis=1)


def heat(v):
    return v * ((v**2).sum(axis=1)[:, None] - 5) / 2


loss = np.zeros(2)
norm = np.zeros(2)
relative_speed_sum = 0.0
chunks, size = 12, 250000
for _ in range(chunks):
    v1 = rng.normal(size=(size, 3))
    v2 = rng.normal(size=(size, 3))
    speed = np.linalg.norm(v1 - v2, axis=1)
    centre = (v1 + v2) / 2
    half = random_directions(size) * speed[:, None] / 2
    relative_speed_sum += speed.mean() / chunks
    for k, moment in enumerate((stress, heat)):
        before = moment(v1) + moment(v2)
        after = moment(centre + half) + moment(centre - half)
        loss[k] += (speed * ((before - after) * before).sum(axis=1)).mean() / 2
        norm[k] += (moment(v1)**2).sum(axis=1).mean()
stress_rate, heat_rate = loss / norm
viscosity_sampled = 1 / stress_rate
conductivity_sampled = 2.5 / heat_rate
viscosity_formula = 5 * np.sqrt(pi) / 16
close(viscosity_sampled, viscosity_formula, 0.02)       # sampling noise
close(conductivity_sampled, 15 / 4 * viscosity_formula, 0.03)
close(relative_speed_sum, np.sqrt(2) * mean_speed_unit, 0.005)
path_ratio = 2 * viscosity_formula / mean_speed_unit * np.sqrt(2)

# Stokes flow past a unit sphere with slip length ell, viscosity 1, speed 1
x, y, z = sp.symbols("x y z", real=True)
S, D, cosine = sp.symbols("S D cosine", real=True)
ell = sp.symbols("ell", positive=True)
position = (x, y, z)
R = sp.sqrt(x**2 + y**2 + z**2)
axis = (1, 0, 0)
flow = [axis[i] + S*(axis[i]/R + x*position[i]/R**3)
        + D*(axis[i]/R**3 - 3*x*position[i]/R**5) for i in range(3)]
pressure_field = 2 * S * x / R**3
sample_point = {x: 1, y: 2, z: 2}
divergence = sum(sp.diff(flow[i], position[i]) for i in range(3))
assert sp.simplify(divergence.subs(sample_point)) == 0
for i in range(3):
    balance = sum(sp.diff(flow[i], q, 2) for q in position) \
        - sp.diff(pressure_field, position[i])
    assert sp.simplify(balance.subs(sample_point)) == 0
traction = [-pressure_field*position[i] + sum(
    (sp.diff(flow[i], position[j]) + sp.diff(flow[j], position[i]))
    * position[j] for j in range(3)) for i in range(3)]


def at(expression, px, py):
    return expression.subs({x: px, y: py, z: 0}, simultaneous=True)


solution = sp.solve([at(flow[0], 1, 0),
                     at(flow[0], 0, 1) - ell*at(traction[0], 0, 1)],
                    [S, D], dict=True)[0]
p3, p4 = sp.Rational(3, 5), sp.Rational(4, 5)
fu = [at(flow[i], p3, p4).subs(solution) for i in range(2)]
ft = [at(traction[i], p3, p4).subs(solution) for i in range(2)]
assert sp.simplify(p3*fu[0] + p4*fu[1]) == 0
assert sp.simplify(p4*fu[0] - p3*fu[1] - ell*(p4*ft[0] - p3*ft[1])) == 0
surface_force = sp.expand(at(traction[0], cosine, sp.sqrt(1 - cosine**2)))
slip_force = sp.integrate(2*sp.pi*surface_force, (cosine, -1, 1)).subs(solution)
assert sp.simplify(slip_force - 6*sp.pi*(1 + 2*ell)/(1 + 3*ell)) == 0
slip_gain = sp.simplify(6*sp.pi / slip_force)
slip_limit = float(sp.limit(slip_gain, ell, sp.oo))
assert abs(slip_limit - 1.5) < 1e-12


# Free-molecular friction: formula and surface integration at finite drift
def friction_formula(radius, density, mass, speed, diffuse):
    return 4*pi/3 * radius**2 * density * mass * speed * (1 + pi*diffuse/8)


def surface_friction(drift, diffuse):
    mu_nodes, mu_weights = np.polynomial.legendre.leggauss(40)
    nodes, weights = np.polynomial.legendre.leggauss(100)
    w, ww = 5*(nodes + 1), 5*weights
    density = np.exp(-(w[None, :] + drift*mu_nodes[:, None])**2/2)
    density /= np.sqrt(2*pi)
    flux = density @ (ww*w)
    normal = density @ (ww*w**2)
    specular_force = -2*mu_nodes*normal
    diffuse_force = (-mu_nodes*(normal + flux*np.sqrt(pi/2))
                     + flux*drift*(1 - mu_nodes**2))
    mixed = diffuse*diffuse_force + (1 - diffuse)*specular_force
    return 2*pi*(mu_weights @ mixed)/drift


for s in (0.0, 0.4, 1.0):
    close(surface_friction(0.01, s),
          friction_formula(1, 1, 1, mean_speed_unit, s), 1e-4)

# Individual impacts: drag, momentum fluctuations and thermophoretic force,
# the last with the one-term approximation to the heat-flux distribution
impact_rate = 4*pi/np.sqrt(2*pi)
averages = np.zeros((2, 3))
for _ in range(chunks):
    normal = random_directions(size)

    def surface_velocity(sign):
        v = rng.normal(size=(size, 3))
        v -= (v*normal).sum(axis=1)[:, None]*normal
        w = np.sqrt(2*rng.exponential(size=size))
        return v + sign*w[:, None]*normal

    incoming = surface_velocity(-1)
    specular_out = incoming - 2*(incoming*normal).sum(axis=1)[:, None]*normal
    diffuse_out = surface_velocity(1)
    energy_weight = ((incoming**2).sum(axis=1) - 5)/5
    for k, outgoing in enumerate((specular_out, diffuse_out)):
        kick = incoming - outgoing
        projection = (kick*incoming).sum(axis=1)
        averages[k] += impact_rate/3/chunks*np.array([
            projection.mean(), (kick**2).sum(axis=1).mean(),
            (projection*energy_weight).mean()])
for s in (0, 1):
    expected = friction_formula(1, 1, 1, mean_speed_unit, s)
    close(averages[s, 0], expected, 0.01)
    close(averages[s, 1], 2*expected, 0.01)
    close(averages[s, 2], 32/15/mean_speed_unit, 0.03)   # sampling noise

# Worked example, SI inside the program
temperature = 900.0
radius = 10e-9
path = 10e-6
viscosity = 3.8e-5          # rough value for nitrogen at this temperature
mass = 28.0*const.atomic_mass
solid_density = 2330.0      # rough value for silicon
kT = const.k*temperature
speed = np.sqrt(8*kT/(pi*mass))
density = 2*viscosity/(mass*speed*path)
pressure = density*kT
Kn = path/radius
stokes = 6*pi*viscosity*radius
free = friction_formula(radius, density, mass, speed, 1)
specular = friction_formula(radius, density, mass, speed, 0)
ratio, ratio_specular = stokes/free, stokes/specular
close(ratio, 9/4*Kn/(1 + pi/8), 1e-10)
assert min(ratio, ratio_specular)*path_ratio > 1000
particle_mass = 4*pi/3*radius**3*solid_density
mobility, mobility_stokes = const.e/free, const.e/stokes
diffusion, diffusion_stokes = kT/free, kT/stokes
au_mobility = (const.physical_constants["atomic unit of velocity"][0]
               / const.physical_constants["atomic unit of electric field"][0])
diameter = np.sqrt(5/16*np.sqrt(mass*kT/pi)/viscosity)
Kn_atm = Kn*pressure/const.atm
ratio_atm = ratio*pressure/const.atm

# Rough sizes of neglected effects; attraction parameters are rough too.
# Adding the reach to the radius underestimates the effect of attraction,
# which also bends grazing molecules onto the surface.
# The heat flux uses the factor 15/4 of a monatomic gas.
field = 1000.0
drift = mobility*field
gradient = 1e4
heat_flux = 15/4*const.k/mass*viscosity*gradient
thermo_speed = 32/15*radius**2*heat_flux/speed/free
kT_eV = kT/const.e
C3 = 1.5                    # eV angstrom^3
reach = (C3/kT_eV)**(1/3)
polarizability = 1.7        # angstrom^3
coulomb = const.e/(4*pi*const.epsilon_0)*1e10
induced = coulomb*polarizability/(2*(radius*1e10)**4)
hotter = 100.0
hot_factor = (1 + pi/8*np.sqrt(1 + hotter/temperature))/(1 + pi/8)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hard-sphere viscosity, sampled", viscosity_sampled, "(reduced)")
show("Hard-sphere viscosity, formula", viscosity_formula, "(reduced)")
show("Conductivity/viscosity, sampled",
     conductivity_sampled/viscosity_sampled, "(reduced)")
show("Viscosity path / collision path, hard spheres", path_ratio)
show("Largest mobility gain from fluid slip", slip_limit)
show("Drag, diffuse, surface integral", surface_friction(0.01, 1), "(reduced)", 6)
show("Drag, diffuse, formula",
     friction_formula(1, 1, 1, mean_speed_unit, 1), "(reduced)", 6)
show("Drag, diffuse, sampled impacts", averages[1, 0], "(reduced)")
show("Momentum variance rate / drag, sampled", averages[1, 1]/averages[1, 0])
show("Thermophoretic force/heat flux, sampled", averages[1, 2], "(reduced)")
show("Thermophoretic force/heat flux, formula",
     32/15/mean_speed_unit, "(reduced)")
show("Temperature", temperature, "K")
show("Particle radius", radius*1e9, "nm")
show("Mean free path", path*1e6, "um")
show("Molecular mass", mass/const.atomic_mass, "u")
show("Gas viscosity, rough input", viscosity*1e6, "uPa s")
show("Silicon density, rough input", solid_density/1000, "g/cm3")
show("Mean molecular speed", speed, "m/s")
show("Gas number density", density*1e-6, "1/cm3")
show("Gas pressure", pressure/const.torr, "Torr")
show("Implied molecular diameter", diameter*1e9, "nm", 3)
show("Knudsen number", Kn)
show("Stokes friction", stokes, "kg/s")
show("Free-molecular friction, diffuse", free, "kg/s")
show("Mobility gain over Stokes, diffuse", ratio)
show("Mobility gain over Stokes, specular", ratio_specular)
show("Diffuse gain if hard-sphere collision path is 10 um", ratio*path_ratio)
show("Electrical mobility, one charge", mobility*1e4, "cm2/Vs")
show("Same mobility", mobility/au_mobility, "atomic units")
show("Stokes electrical mobility", mobility_stokes*1e4, "cm2/Vs")
show("Diffusion coefficient", diffusion*1e4, "cm2/s")
show("Stokes diffusion coefficient", diffusion_stokes*1e4, "cm2/s")
show("Rms spread per axis in 1 s", np.sqrt(2*diffusion)*1e3, "mm", 3)
show("Stokes rms spread in 1 s", np.sqrt(2*diffusion_stokes)*1e3, "mm", 3)
show("Particle mass", particle_mass, "kg")
show("Velocity relaxation time", particle_mass/free*1e6, "us", 3)
show("Stokes relaxation time", particle_mass/stokes*1e9, "ns", 3)
show("Knudsen number at 760 Torr", Kn_atm, "", 3)
show("Free-molecular gain at 760 Torr", ratio_atm, "", 3)
show("1/Kn, scale of finite-Kn correction", 100/Kn, "%", 2)
show("Drag increase if half a molecular diameter adds to radius",
     100*((1 + diameter/2/radius)**2 - 1), "%", 2)
show("Attraction C3, rough input", C3, "eV A^3")
show("Van der Waals reach at kT", reach, "A", 2)
show("Drag increase if reach adds to radius",
     100*((1 + reach*1e-10/radius)**2 - 1), "%", 2)
show("Polarizability, rough input", polarizability, "A^3")
show("Charge-induced attraction at surface", induced, "eV", 2)
show("Thermal energy kT", kT_eV, "eV", 3)
show("Drag increase, diffuse at particle temperature, 100 K hotter", 100*(hot_factor - 1), "%", 2)
show("Electric field for drift example", field/100, "V/cm")
show("Drift speed in this field", drift*100, "cm/s", 3)
show("Drift speed / molecular speed", drift/speed, "", 2)
show("Gravity settling speed",
     particle_mass*const.g/free*1e6, "um/s", 3)
show("Temperature gradient example", gradient/100, "K/cm")
show("Thermophoretic speed", thermo_speed*100, "cm/s", 3)
print("PASS")
```

Output:

```
Hard-sphere viscosity, sampled: 0.555 (reduced)
Hard-sphere viscosity, formula: 0.5539 (reduced)
Conductivity/viscosity, sampled: 3.727 (reduced)
Viscosity path / collision path, hard spheres: 0.9817
Largest mobility gain from fluid slip: 1.5
Drag, diffuse, surface integral: 9.30934 (reduced)
Drag, diffuse, formula: 9.30928 (reduced)
Drag, diffuse, sampled impacts: 9.315 (reduced)
Momentum variance rate / drag, sampled: 2
Thermophoretic force/heat flux, sampled: 1.337 (reduced)
Thermophoretic force/heat flux, formula: 1.337 (reduced)
Temperature: 900 K
Particle radius: 10 nm
Mean free path: 10 um
Molecular mass: 28 u
Gas viscosity, rough input: 38 uPa s
Silicon density, rough input: 2.33 g/cm3
Mean molecular speed: 825 m/s
Gas number density: 1.981e+17 1/cm3
Gas pressure: 18.47 Torr
Implied molecular diameter: 0.334 nm
Knudsen number: 1000
Stokes friction: 7.163e-12 kg/s
Free-molecular friction, diffuse: 4.434e-15 kg/s
Mobility gain over Stokes, diffuse: 1616
Mobility gain over Stokes, specular: 2250
Diffuse gain if hard-sphere collision path is 10 um: 1586
Electrical mobility, one charge: 0.3614 cm2/Vs
Same mobility: 8.494 atomic units
Stokes electrical mobility: 0.0002237 cm2/Vs
Diffusion coefficient: 0.02803 cm2/s
Stokes diffusion coefficient: 1.735e-05 cm2/s
Rms spread per axis in 1 s: 2.37 mm
Stokes rms spread in 1 s: 0.0589 mm
Particle mass: 9.76e-21 kg
Velocity relaxation time: 2.2 us
Stokes relaxation time: 1.36 ns
Knudsen number at 760 Torr: 24.3
Free-molecular gain at 760 Torr: 39.3
1/Kn, scale of finite-Kn correction: 0.1 %
Drag increase if half a molecular diameter adds to radius: 3.4 %
Attraction C3, rough input: 1.5 eV A^3
Van der Waals reach at kT: 2.7 A
Drag increase if reach adds to radius: 5.4 %
Polarizability, rough input: 1.7 A^3
Charge-induced attraction at surface: 1.2e-07 eV
Thermal energy kT: 0.0776 eV
Drag increase, diffuse at particle temperature, 100 K hotter: 1.5 %
Electric field for drift example: 10 V/cm
Drift speed in this field: 3.61 cm/s
Drift speed / molecular speed: 4.4e-05
Gravity settling speed: 21.6 um/s
Temperature gradient example: 100 K/cm
Thermophoretic speed: 2.47 cm/s
PASS
```
